Working notes: threshold-voltage spread from random dopant number, with a delta-doped silicon channel as the case

What I want

Two transistors drawn alike receive different numbers of dopants, at different depths. I want the variance of the threshold voltage V_T that follows from this for any mean doping profile, then its form for uniform doping and for a channel with a doping sheet.

Premises and conventions

I take an n-channel transistor on p-type silicon. The depth x is counted from the oxide interface into the silicon. The gate has length L and width W, so its area is A = LW. N(x) is the mean acceptor density, q the elementary charge, εs the absolute permittivity of silicon, εox that of the oxide, and Cox = εox/tox the oxide capacitance per area for thickness tox.

(a) Depletion approximation: between x = 0 and an edge x = Wd each acceptor carries the charge −q and there is no mobile charge. Beyond Wd the silicon is neutral and free of field. The inversion charge at threshold is left out.
(b) Threshold is the gate voltage at which the band bending ψs across the silicon reaches a fixed value, the same for all devices and all dopings compared here.
(c) The electrostatics is one-dimensional: a device responds to its acceptor density averaged over the gate area.
(d) Dopants are placed independently. The counts in separate volumes are independent Poisson variables, so each has a variance equal to its mean.
(e) Flat-band voltage V_FB, tox and ψs do not fluctuate, and I keep first order in the doping fluctuation.
(f) N(x) is continuous and positive at x = Wd.

Step 1. Band bending and depletion charge

Let ψ(x) be the potential relative to the neutral silicon. Poisson's equation with the charge density −qN reads

ψ''(x) = qN(x)/εs, with ψ(Wd) = ψ'(Wd) = 0.

One integration from x to Wd gives

ψ'(x) = −(q/εs) ∫ₓ^Wd N(y) dy.

A second integration, from 0 to Wd, gives ψs = ψ(0) as a double integral over 0 < x < y < Wd. For a given y the variable x runs from 0 to y, which supplies a factor y. Hence

ψs = (q/εs) ∫₀^Wd x N(x) dx.   (1)

The magnitude of the depletion charge per area is

Q = q ∫₀^Wd N(x) dx.   (2)

By Gauss's law the gate holds the opposite charge, so the voltage across the oxide is Q/Cox and

V_T = V_FB + ψs + Q/Cox.   (3)

By premise (e) the fluctuation of V_T is therefore δV_T = δQ/Cox. What remains is to find δQ at fixed ψs. The edge Wd moves when the doping changes, and that motion has to be included.

Step 2. The charge as a minimum

To deal with the moving edge I define, for a trial edge w,

G(w) = q ∫₀^w N(x)(1 − x/w) dx + εsψs/w.   (4)

I differentiate with respect to w. The term from the upper limit vanishes because 1 − x/w is zero at x = w. What is left is

G'(w) = [q ∫₀^w x N(x) dx − εsψs]/w².   (5)

By (1) the bracket is zero at w = Wd. It does not decrease as w grows, so G has a minimum there. At the minimum the two terms containing 1/Wd cancel, again by (1), and

G(Wd) = q ∫₀^Wd N(x) dx = Q.

So Q is the minimum of G over the trial edge.

Step 3. Response to a change in doping

Now let the area-averaged density of one device be N + δN. Then G(w) becomes G(w) + g(w), with

g(w) = q ∫₀^w δN(x)(1 − x/w) dx.

The new edge is Wd + δW. Condition (1) at fixed ψs gives, to first order,

∫₀^Wd x δN dx + Wd N(Wd) δW = 0,   (6)

so δW is of first order in δN, because N(Wd) > 0. The new charge is G(Wd + δW) + g(Wd + δW). Since G'(Wd) = 0, the first part differs from Q only in second order. In the second part g is already of first order, so replacing Wd + δW by Wd costs a term of second order. To first order, then,

δQ = g(Wd) = q ∫₀^Wd (1 − x/Wd) δN(x) dx,

δV_T = (q/Cox) ∫₀^Wd (1 − x/Wd) δN(x) dx.   (7)

Equation (6) tells me where the weight comes from. An added acceptor at depth x brings one charge, and the edge retreats so that the fraction x/Wd of a charge is given up there. An acceptor at the interface counts fully, and one at the edge counts for nothing.

Step 4. Variance for a general profile

I cut the depletion layer into slices of thickness h at depths x_j. Slice j holds n_j dopants with mean N(x_j)Ah, and its density fluctuation is δN_j = (n_j − ⟨n_j⟩)/(Ah). Put into (7), the thickness h cancels:

δV_T = [q/(Cox A)] Σ_j (1 − x_j/Wd)(n_j − ⟨n_j⟩).

The counts are independent, so the variances of the terms add. Each count has the variance N(x_j)Ah. Therefore

σ² = [q/(Cox A)]² Σ_j (1 − x_j/Wd)² N(x_j) A h.

One factor A cancels, and for thin slices the sum becomes an integral:

σ² = (q/Cox)² [1/(LW)] ∫₀^Wd N(x)(1 − x/Wd)² dx.   (8)

This is the general result. The weight enters squared, while the density enters once.

Step 5. Uniform doping

For N(x) = N_A the substitution u = x/Wd turns the integral in (8) into N_A Wd ∫₀¹ (1 − u)² du = N_A Wd/3. So

σ = (q/Cox) [N_A Wd/(3LW)]^(1/2).   (9)

Had I held the edge fixed, each dopant would have had weight 1 and σ would have come out larger by the factor √3.

Equation (1) gives ψs = qN_A Wd²/(2εs), hence N_A Wd = (2εsψsN_A/q)^(1/2). With Cox = εox/tox, (9) becomes

σ = (tox/εox) (2q³εsψsN_A)^(1/4) / (3LW)^(1/2).   (10)

At fixed ψs the spread is proportional to tox N_A^(1/4)/(LW)^(1/2).

Step 6. A doping sheet inside the depletion layer

The delta-doped channel has a uniform background N_b and a sheet of S acceptors per area at depth d:

N(x) = N_b + S δ(x − d), where δ(x − d) is the Dirac delta function.

I use the abbreviation P = εsψs/q, which has the dimension of an inverse length. If the edge lies beyond the sheet, (1) reads

P = N_b Wd²/2 + S d, so Wd = [2(P − S d)/N_b]^(1/2).   (11)

The requirement Wd > d is the same as

S < S_c, with S_c = P/d − N_b d/2.   (12)

The number of acceptors in the sheet is a Poisson variable with mean SA. In (8) the sheet contributes its density times the squared weight at d, and the background contributes as in Step 5:

σ² = (q/Cox)² [1/(LW)] [N_b Wd/3 + S(1 − d/Wd)²].   (13)

I can check the sheet's weight without using Step 3. By (2) and (11) the number of depletion charges per area is

M = Q/q = S + N_b Wd = S + [2N_b(P − S d)]^(1/2).   (14)

Its derivative with respect to S is 1 − N_b d/[2N_b(P − S d)]^(1/2) = 1 − d/Wd, in agreement with (7).

Step 7. A sheet dense enough to stop the edge

For S > S_c, with P > N_b d²/2, equation (11) no longer applies. I give the sheet a small thickness t, from d to d + t, with the density S/t on top of the background. For small enough t the edge lies inside this slab, and I assume that the fluctuations leave it there. The added acceptors of the slab contribute to the integral in (8)

(S/t) ∫_d^Wd (1 − x/Wd)² dx = S(Wd − d)³/(3tWd²).

Because Wd − d < t and Wd > d, this is smaller than St²/(3d²), which goes to zero with t. Then Wd → d and the background alone is left:

σ² → (q/Cox)² N_b d/(3LW).   (15)

In this limit the random number of dopants in the sheet drops out to first order. An extra acceptor in the sheet is offset by a slight retreat of the edge within the slab.

Step 8. Comparison at equal threshold

Does a sheet with S < S_c make the device quieter or noisier than uniform doping? For a fair comparison I keep V_FB, ψs, Cox, LW and V_T the same. By (3) the uniform channel then has the same Q, hence the same M. Its doping N_u and edge W_u obey N_u W_u = M and N_u W_u²/2 = P, so

W_u = 2P/M and N_u = M²/(2P).   (16)

By (9) its integral in (8) is M/3 = (N_b Wd + S)/3. Dividing (13) by this variance gives

σ²/σ_u² = 1 + S[3(1 − d/Wd)² − 1]/(N_b Wd + S).   (17)

The background term has cancelled in the sign of the difference. The sheet lowers the spread if 3(1 − d/Wd)² < 1, that is, if

d/Wd > 1 − 1/√3 = 0.423.   (18)

A shallower sheet raises it. So concentrating the dopants helps only if they sit deep enough in the depletion layer.

Step 9. Numbers for a delta-doped silicon channel

For silicon I take the compiled static dielectric constant 11.7 (Ioffe Institute, 300 K), so εs is this number times the vacuum permittivity. All other parameters are assumed and describe a model device:

band bending at threshold ψs = 0.9 V
background doping N_b = 10¹⁷ cm⁻³
sheet density S = 8 × 10¹¹ cm⁻²
sheet depth d = 40 nm
oxide thickness tox = 2 nm, relative permittivity 4
gate length L = 100 nm, gate width W = 200 nm

First the regime. Equation (12) gives S_c = 1.25 × 10¹² cm⁻², which is above S, so the edge lies beyond the sheet. Equation (11) puts it at Wd = 72.4 nm.

The sheet holds 160 acceptors on average under the gate. Each has the weight 1 − d/Wd = 0.447. The two terms in the bracket of (13) are

background: N_b Wd/3 = 2.41 × 10¹¹ cm⁻²
sheet: S(1 − d/Wd)² = 1.60 × 10¹¹ cm⁻²

With Cox = 1.77 µF/cm², (13) gives

σ = 4.05 mV.

The uniform channel of equal threshold has, by (16), N_u = 2.00 × 10¹⁷ cm⁻³ and W_u = 76.4 nm. Its spread by (9) is σ_u = 4.56 mV. The sheet sits at d/Wd = 0.553, beyond the limit in (18), and the delta-doped device is indeed the quieter one, with σ/σ_u = 0.889.

Last, I test the first-order step for the sheet. I let its dopant count alone fluctuate, put each count into (14) without linearising, and sum over the Poisson distribution, leaving out less than a millionth of the probability. This gives a spread of 2.54 mV from the sheet, against 2.56 mV from the sheet term of (13). The two agree to within one per cent, so for this model device the linear weight describes the sheet's number fluctuation to that accuracy.